**Silver's bulk plasmon: conduction electrons screened by interband transitions**

The program finds the plasmon energy E0 from 1 + chi_d(E0) = Ep²/E0², where Ep is the plasma energy of the conduction electrons alone and chi_d is the interband susceptibility. The interband absorption is a plateau of height s between energies E1 and E2, with rough values for silver. The output gives 8.98 eV without d response, 4.76 eV with static d response and 3.83 eV with the full response. The program asserts that Ep agrees with Coulomb forces between charged sheets, that the polarisability formula agrees with a driven two-level system, and that the closed form of chi_d agrees with quadrature. It also diagonalises 1000 bound oscillators coupled to the conduction electrons, and asserts that the lowest mode and its opposed polarisations match the formulae. A narrower plateau of the same height at 1–3 eV raises the plasmon to 9.35 eV instead, because chi_d is negative above the transitions. Varying the rough inputs one at a time moves E0 between 3.69 and 3.95 eV.

## Verification by program

```python
"""Why the bulk plasmon of silver lies near 3.8 eV and not near 9 eV.

Result under test: the plasmon energy E0 solves eps(E0) = 0 with
    eps(E) = 1 + chi_d(E) - Ep^2/E^2,
    chi_d(E) = (s/pi) ln|(E2^2 - E^2)/(E1^2 - E^2)|.
Ep : plasma energy of the conduction electrons alone (eV)
chi_d : susceptibility of interband transitions whose absorption is a
        plateau eps2 = s between the energies E1 and E2 (eV)
Energies are in eV, lengths in nm; hbar = 1 in the two-level test.
The silver parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# ---------- rough inputs for silver ----------
lattice_nm = 0.409
onset, top, height = 4.0, 20.0, 2.5
film_nm = 20.0
edge_width = 0.05          # eV, broadening of the absorption edge
relaxation_fs = 30.0       # Drude relaxation time
expansion_per_K = 19e-6    # linear thermal expansion
warming_K = 100.0

hbar_eVs = const.hbar / const.e
density = 4.0 / (lattice_nm * 1e-9) ** 3     # one electron per atom, fcc
Ep = hbar_eVs * np.sqrt(density * const.e**2 / (const.epsilon_0 * const.m_e))


def chi_d(E, s=height, lo=onset, hi=top):
    """Real part of the interband susceptibility, sharp edges."""
    return s / np.pi * np.log(np.abs((hi**2 - E**2) / (lo**2 - E**2)))


def chi_broad(E, width):
    """Complex susceptibility with edges broadened by width."""
    z = E + 1j * width
    return height / np.pi * (np.log(top**2 - z**2) - np.log(onset**2 - z**2))


def plasmon(s=height, lo=onset, hi=top, plasma=Ep, pressure_term=0.0):
    """Zero of eps below the onset; pressure_term is (beta q)^2 in eV^2."""
    def eps(E):
        return 1 + chi_d(E, s, lo, hi) - plasma**2 / (E**2 - pressure_term)
    return brentq(eps, 0.5, lo - 1e-9, xtol=1e-12)


E0 = plasmon()
E_static = Ep / np.sqrt(1 + chi_d(0.0))

# ---------- test: plasma energy from Coulomb forces between sheets ----------
thickness = film_nm * 1e-9
n_ion, n_el = 4000, 200
ions = ((np.arange(n_ion) + 0.5) / n_ion - 0.5) * thickness
shift = 0.01 * thickness
electrons = ((np.arange(n_el) + 0.5) / n_el - 0.5) * thickness + shift
ion_sheet = density * const.e * thickness / n_ion
field = (ion_sheet / (2 * const.epsilon_0)
         * np.sign(electrons[:, None] - ions[None, :]).sum(axis=1))
mean_acceleration = -const.e * field.mean() / const.m_e
Ep_sheets = hbar_eVs * np.sqrt(-mean_acceleration / shift)
# electrons pushed outside the ions weaken the force by about 0.5 percent
assert abs(Ep_sheets / Ep - 1) < 0.005


# ---------- test: driven two-level system against its polarisability ----------
def driven_polarisability(drive, gap, dipole=1.0, strength=0.01):
    """Integrate the Schroedinger equation with a slowly raised field."""
    ramp_time = 150.0

    def rhs(t, c):
        ramp = np.sin(0.5 * np.pi * min(t / ramp_time, 1.0)) ** 2
        coupling = dipole * strength * ramp * np.cos(drive * t)
        return [1j * coupling * c[1],
                -1j * gap * c[1] + 1j * coupling * c[0]]

    span = 20 * 2 * np.pi / drive
    times = ramp_time + span * np.arange(2000) / 2000
    sol = solve_ivp(rhs, (0, ramp_time + span), np.array([1, 0], complex),
                    method="DOP853", t_eval=times, rtol=1e-8, atol=1e-11)
    moment = 2 * dipole * np.real(np.conj(sol.y[0]) * sol.y[1])
    return 2 * np.mean(moment * np.cos(drive * times)) / strength


gap = 6.0
drives = (3.8, 8.0)
driven = [driven_polarisability(w, gap) for w in drives]
for w, value in zip(drives, driven):
    assert abs(value / (2 * gap / (gap**2 - w**2)) - 1) < 0.01
assert driven[0] > 0 > driven[1]

# ---------- test: closed form of chi_d against quadrature ----------
below = quad(lambda x: 2 / np.pi * height * x / (x**2 - 3.0**2), onset, top)[0]
inside = quad(lambda x: 2 / np.pi * height * x / (x + 6.0), onset, top,
              weight="cauchy", wvar=6.0)[0]
assert abs(below - chi_d(3.0)) < 1e-8
assert abs(inside - chi_d(6.0)) < 1e-7
z_test = 3.9 + 1j * edge_width
parts = [quad(lambda x: part(2 / np.pi * height * x / (x**2 - z_test**2)),
              onset, top, limit=200)[0] for part in (np.real, np.imag)]
assert abs(complex(*parts) - chi_broad(3.9, edge_width)) < 1e-6

# ---------- test: effective number of d electrons from the far limit ----------
d_electrons = height * (top**2 - onset**2) / (np.pi * Ep**2)
far = 1000.0
assert abs(-chi_d(far) * far**2 / Ep**2 / d_electrons - 1) < 1e-3
assert d_electrons < 10

# ---------- test: one zero only below the onset ----------
scan = np.linspace(0.1, onset - 1e-6, 20000)
eps_scan = 1 + chi_d(scan) - Ep**2 / scan**2
assert np.all(np.diff(eps_scan) > 0) and eps_scan[0] < 0 < eps_scan[-1]


# ---------- test: normal modes of coupled oscillators ----------
def longitudinal_modes(s, lo, hi, cells=1000):
    """Conduction electrons plus many bound oscillators, field = -P/eps0."""
    step = (hi - lo) / cells
    centres = lo + (np.arange(cells) + 0.5) * step
    resonances = np.concatenate(([0.0], centres))
    weights = np.concatenate(([Ep**2], 2 / np.pi * s * centres * step))
    root = np.sqrt(weights)
    squares, vectors = np.linalg.eigh(np.diag(resonances**2)
                                      + np.outer(root, root))
    return np.sqrt(squares), root[:, None] * vectors


modes, polarisation = longitudinal_modes(height, onset, top)
E_modes = modes[0]
ratio_modes = polarisation[1:, 0].sum() / polarisation[0, 0]
ratio_formula = -chi_d(E0) / (1 + chi_d(E0))
assert abs(E_modes - E0) < 2e-3
assert abs(ratio_modes - ratio_formula) < 2e-3
assert E0 < E_static < Ep and E_static > onset

# ---------- test: a narrower plateau far below Ep raises the plasmon ----------
low_lo, low_hi = 1.0, 3.0
E_raised = brentq(lambda E: 1 + chi_d(E, height, low_lo, low_hi)
                  - Ep**2 / E**2, low_hi + 1e-6, 30.0)
E_raised_modes = longitudinal_modes(height, low_lo, low_hi)[0][-1]
assert abs(E_raised_modes - E_raised) < 1e-3 and E_raised_modes > Ep

# ---------- share of chi_d from transitions between the onset and 6 eV ----------
share_static = chi_d(0.0, hi=6.0) / chi_d(0.0)
share_plasmon = chi_d(E0, hi=6.0) / chi_d(E0)
assert share_plasmon > share_static

# ---------- size of neglected effects ----------
drude_width = hbar_eVs / (relaxation_fs * 1e-15)


def eps_broad(E, width):
    return 1 + chi_broad(E, width) - Ep**2 / (E * (E + 1j * drude_width))


energies = np.arange(3.0, 4.5, 1e-4)
loss = -np.imag(1 / eps_broad(energies, edge_width))
peak = int(np.argmax(loss))
left = peak - int(np.argmax(loss[peak::-1] < loss[peak] / 2))
right = peak + int(np.argmax(loss[peak:] < loss[peak] / 2))
E_loss, loss_fwhm = energies[peak], energies[right] - energies[left]
assert abs(E_loss - E0) < 0.1
loss_drude_only = -np.imag(1 / (1 + chi_d(energies) - Ep**2
                                / (energies * (energies + 1j * drude_width))))
usable = energies < onset - 0.01
E_drude_only = energies[usable][np.argmax(loss_drude_only[usable])]
E_wide = brentq(lambda E: eps_broad(E, 0.2).real, 3.0, 4.5)

E_heavy = plasmon(plasma=Ep / np.sqrt(1.1))
E_warm = plasmon(plasma=Ep * (1 + expansion_per_K * warming_K) ** -1.5)
fermi_speed = const.hbar * (3 * np.pi**2 * density) ** (1 / 3) / const.m_e
wave_number = np.pi / thickness
pressure = 0.6 * (hbar_eVs * fermi_speed * wave_number) ** 2
E_film = plasmon(pressure_term=pressure)
wavelength = const.h * const.c / (const.e * E0) * 1e9

# ---------- output ----------
print(f"lattice constant (rough input): {lattice_nm:.3f} nm")
print(f"onset E1, upper end E2 (rough inputs): {onset:.1f}, {top:.1f} eV")
print(f"plateau height s (rough input): {height:.1f}")
print(f"conduction-electron density: {density*1e-27:.1f} per nm^3")
print(f"plasma energy Ep, no d response: {Ep:.2f} eV")
print(f"Ep from forces between sheets: {Ep_sheets:.2f} eV")
print(f"two-level gap in the drive test: {gap:.1f} eV")
for w, value in zip(drives, driven):
    print(f"polarisability/d^2 driven at {w:.1f} eV: {value:.3f} per eV")
print(f"effective d electrons per atom: {d_electrons:.2f}")
print(f"static chi_d(0): {chi_d(0.0):.2f}")
print(f"plasmon with static d response: {E_static:.2f} eV")
print(f"chi_d at the plasmon energy: {chi_d(E0):.2f}")
print(f"plasmon with full d response E0: {E0:.3f} eV")
print(f"vacuum wavelength at E0: {wavelength:.0f} nm")
print(f"lowest mode of coupled oscillators: {E_modes:.3f} eV")
print(f"P_d/P_c from the modes: {ratio_modes:.3f}")
print(f"P_d/P_c from -chi/(1+chi): {ratio_formula:.3f}")
print(f"share of chi_d(0) from below 6 eV: {100*share_static:.0f} %")
print(f"share of chi_d(E0) from below 6 eV: {100*share_plasmon:.0f} %")
print(f"narrower plateau at {low_lo:.0f}-{low_hi:.0f} eV, plasmon:"
      f" {E_raised:.2f} eV")
print(f"same from the modes: {E_raised_modes:.2f} eV")
for s in (2.0, 3.0):
    print(f"E0 for s = {s:.1f}: {plasmon(s=s):.2f} eV")
for lo in (3.8, 4.2):
    print(f"E0 for E1 = {lo:.1f} eV: {plasmon(lo=lo):.2f} eV")
for hi in (15.0, 30.0):
    print(f"E0 for E2 = {hi:.0f} eV: {plasmon(hi=hi):.2f} eV")
print(f"Drude relaxation time (rough input): {relaxation_fs:.0f} fs")
print(f"Drude width: {drude_width:.3f} eV")
print(f"loss peak, Drude damping only: {E_drude_only:.3f} eV")
print(f"loss peak, edge width {edge_width:.2f} eV added: {E_loss:.3f} eV")
print(f"full width at half maximum of that peak: {loss_fwhm:.3f} eV")
print(f"zero of Re eps, edge width 0.20 eV: {E_wide:.3f} eV")
print(f"shift for optical mass 10 % higher: {1e3*(E_heavy-E0):.0f} meV")
print(f"linear expansion (rough input): {expansion_per_K*1e6:.0f} ppm/K")
print(f"shift by dilution of conduction electrons alone over {warming_K:.0f} K:"
      f" {1e3*(E_warm-E0):.2f} meV")
print(f"film thickness: {film_nm:.0f} nm")
print(f"shift of lowest standing wave in film: {1e3*(E_film-E0):.2f} meV")
print("tests ok")
```

Printed output:

```
lattice constant (rough input): 0.409 nm
onset E1, upper end E2 (rough inputs): 4.0, 20.0 eV
plateau height s (rough input): 2.5
conduction-electron density: 58.5 per nm^3
plasma energy Ep, no d response: 8.98 eV
Ep from forces between sheets: 8.96 eV
two-level gap in the drive test: 6.0 eV
polarisability/d^2 driven at 3.8 eV: 0.557 per eV
polarisability/d^2 driven at 8.0 eV: -0.429 per eV
effective d electrons per atom: 3.79
static chi_d(0): 2.56
plasmon with static d response: 4.76 eV
chi_d at the plasmon energy: 4.50
plasmon with full d response E0: 3.828 eV
vacuum wavelength at E0: 324 nm
lowest mode of coupled oscillators: 3.828 eV
P_d/P_c from the modes: -0.818
P_d/P_c from -chi/(1+chi): -0.818
share of chi_d(0) from below 6 eV: 25 %
share of chi_d(E0) from below 6 eV: 49 %
narrower plateau at 1-3 eV, plasmon: 9.35 eV
same from the modes: 9.35 eV
E0 for s = 2.0: 3.93 eV
E0 for s = 3.0: 3.70 eV
E0 for E1 = 3.8 eV: 3.69 eV
E0 for E1 = 4.2 eV: 3.95 eV
E0 for E2 = 15 eV: 3.89 eV
E0 for E2 = 30 eV: 3.73 eV
Drude relaxation time (rough input): 30 fs
Drude width: 0.022 eV
loss peak, Drude damping only: 3.828 eV
loss peak, edge width 0.05 eV added: 3.829 eV
full width at half maximum of that peak: 0.070 eV
zero of Re eps, edge width 0.20 eV: 3.904 eV
shift for optical mass 10 % higher: -78 meV
linear expansion (rough input): 19 ppm/K
shift by dilution of conduction electrons alone over 100 K: -4.27 meV
film thickness: 20 nm
shift of lowest standing wave in film: 0.63 meV
tests ok
```
